# Growth with an orientation-dependent rate: straight rays and the (311) facet

**Conventions.** The profile is a plane curve $y=h(x,t)$ with solid below and gas above. Its slope angle $\theta$ obeys $h_x=\tan\theta$ and $-\pi/2<\theta<\pi/2$. The unit tangent and the unit normal into the gas are
$$\boldsymbol\tau=(\cos\theta,\sin\theta),\qquad \mathbf n=(-\sin\theta,\cos\theta),$$
so that $d\boldsymbol\tau/d\theta=\mathbf n$ and $d\mathbf n/d\theta=-\boldsymbol\tau$. The surface advances along $\mathbf n$ at the rate $V(\theta)>0$. This rate depends on orientation alone, not on position, time or curvature. A prime on $V$ means $d/d\theta$, with $\theta$ in radians. Subscripts $x$ and $t$ are partial derivatives.

## Problem 1. Equation of motion

Find $h_t$ from $V(\theta)$, and write it as a function of the slope $p=h_x$.

**Solution.** In a short time $dt$ the tangent line at a point shifts by $V\,dt$ along $\mathbf n$ to first order. The vertical makes the angle $\theta$ with $\mathbf n$. The vertical distance between the old and the new line is therefore $V\,dt/\cos\theta$, and
$$h_t=\frac{V(\theta)}{\cos\theta}.$$
Since $1/\cos\theta=\sqrt{1+p^2}$ on the chosen range of angles,
$$h_t=G(h_x),\qquad G(p)=\sqrt{1+p^2}\;V(\arctan p).$$
This is a Hamilton-Jacobi equation: first order in $t$, with a right-hand side that contains $h$ through its slope alone.

## Problem 2. Lines of constant slope

Let $h$ and $V$ be twice continuously differentiable. Find the paths $x(t)$ along which the slope stays constant, and the height along them.

**Solution.** Differentiate $h_t=G(h_x)$ with respect to $x$:
$$p_t=G'(p)\,p_x,$$
where the prime on $G$ means $d/dp$. Along any path $x(t)$,
$$\frac{dp}{dt}=p_t+p_x\frac{dx}{dt}=p_x\left[G'(p)+\frac{dx}{dt}\right].$$
Choose the path with
$$\frac{dx}{dt}=-G'(p).$$
Then $p$ is constant on it. Hence $G'(p)$ is constant as well, and $x$ is linear in $t$. The height seen on the path changes at
$$\frac{dh}{dt}=h_t+h_x\frac{dx}{dt}=G(p)-p\,G'(p),$$
which is also constant. The point $(x,h)$ thus moves on a straight line at constant velocity. Call this line a ray.

## Problem 3. Ray velocity in terms of the rate

Express the ray velocity $\mathbf u=(dx/dt,\,dh/dt)$ through $V$ and $V'$, and split it into normal and tangential parts.

**Solution.** From $p=\tan\theta$ follows $d\theta/dp=\cos^2\theta$. Therefore
$$G'(p)=\cos^2\theta\,\frac{d}{d\theta}\frac{V}{\cos\theta}=V\sin\theta+V'\cos\theta.$$
Insert this in the two results of Problem 2:
$$\frac{dx}{dt}=-(V\sin\theta+V'\cos\theta),$$
$$\frac{dh}{dt}=\frac{V}{\cos\theta}-\tan\theta\,(V\sin\theta+V'\cos\theta)=V\cos\theta-V'\sin\theta.$$
In vector form
$$\boxed{\;\mathbf u=V\,\mathbf n-V'\,\boldsymbol\tau\;}$$
The normal component is $V$, and the tangential component is $-V'$, of size $|V'|$. The speed along the ray is $\sqrt{V^2+V'^2}$. Where $V'=0$ the ray runs along the surface normal. Where $V'\neq0$ a given orientation drifts sideways along the surface, towards the side of $-V'\boldsymbol\tau$.

## Problem 4. Direction of the ray from the slowness curve

Plot the vector $\mathbf q(\theta)=\mathbf n/V$ for all $\theta$ in the range. Show that the ray of orientation $\theta$ is perpendicular to this curve at $\mathbf q(\theta)$.

**Solution.** The tangent vector of the curve is
$$\frac{d\mathbf q}{d\theta}=-\frac{\boldsymbol\tau}{V}-\frac{V'}{V^2}\,\mathbf n=-\frac{V\boldsymbol\tau+V'\mathbf n}{V^2}.$$
It does not vanish, because $V>0$. Its scalar product with $\mathbf u$ is
$$\mathbf u\cdot\frac{d\mathbf q}{d\theta}=-\frac{VV'-V'V}{V^2}=0.$$
Together with Problem 2 this is Frank's theorem: a surface element of fixed orientation moves on a straight line, and this line is normal to the polar plot of the reciprocal rate.

## Problem 5. When neighbouring rays meet

A smooth initial profile has the slope $p_0(x_0)$ and the signed curvature $\kappa_0=\cos^3\theta\,h_{xx}$, positive in a valley. Find the time up to which the rays give a single-valued slope.

**Solution.** The ray that starts at $x_0$ is at $x=x_0-t\,G'(p_0(x_0))$. Hence
$$\frac{\partial x}{\partial x_0}=1-t\,G''(p_0)\,\frac{dp_0}{dx_0}.$$
One more derivative of the result for $G'$ gives
$$G''(p)=\cos^2\theta\,\frac{d}{d\theta}\left(V\sin\theta+V'\cos\theta\right)=\cos^3\theta\,(V+V'').$$
With $dp_0/dx_0=h_{xx}$ this becomes
$$\frac{\partial x}{\partial x_0}=1-t\,(V+V'')\,\kappa_0.$$
Rays keep their order as long as this is positive for every $x_0$. If $(V+V'')\kappa_0$ has a positive maximum on the profile, the first meeting is at
$$t_c=\frac{1}{\max\left[(V+V'')\,\kappa_0\right]}.$$
If $(V+V'')\kappa_0\le0$ everywhere, no rays meet. For $V+V''>0$, valleys focus the rays and ridges spread them.

## Problem 6. Fan from a corner, and the facet at a cusp

At $t=0$ two planes meet in a ridge at the origin, with slope angle $\theta_b$ on the left and $\theta_a<\theta_b$ on the right. Let $V+V''>0$ between these angles. (a) Construct a profile from the rays. (b) Let $V$ be continuous with a cusp at $\theta_c$ between $\theta_a$ and $\theta_b$, where $V'$ jumps from $V'_-$ below $\theta_c$ to a larger $V'_+$ above it. What fills the gap between the rays?

**Solution.** (a) Let the corner emit every orientation between $\theta_a$ and $\theta_b$. At time $t$ the ray ends form the curve $\mathbf r=t\,\mathbf u(\theta)$. Its tangent follows from
$$\frac{d\mathbf u}{d\theta}=V'\mathbf n-V\boldsymbol\tau-V''\boldsymbol\tau-V'\mathbf n=-(V+V'')\,\boldsymbol\tau.$$
The curve therefore has the slope angle $\theta$ at the point labelled $\theta$. Its normal speed there is $\mathbf u\cdot\mathbf n=V$, so it obeys the equation of motion. Because $V+V''>0$, the coordinate $x$ falls as $\theta$ rises. The two outer planes, advanced by $V(\theta_b)t$ and $V(\theta_a)t$, join the ends of the curve without a kink.

(b) The two limiting rays at the cusp end at
$$t\,(V\mathbf n-V'_+\boldsymbol\tau)\quad\text{and}\quad t\,(V\mathbf n-V'_-\boldsymbol\tau).$$
Both points lie at the normal distance $Vt$ from the origin. The straight segment between them has the slope angle $\theta_c$ and advances at $V(\theta_c)$, so it also obeys the equation of motion. It is a facet of length
$$L=(V'_+-V'_-)\,t.$$
The jump of $V'$, and not the value of $V$, sets the rate at which this free facet lengthens.

## Problem 7. Orientation and rate law for (311) silicon

Silicon grows selectively in a long window on a (001) wafer. The window edges run along $[1\bar10]$. Find the angle of the (113) facet, and set up a rate law with a slow cusp there.

**Solution.** The facet (113) is equivalent to (311) by the cubic symmetry. It contains the edge direction, since $1\cdot1-1\cdot1+3\cdot0=0$. In the cross-section its normal has the component $\sqrt2$ along $[110]$ and the component 3 along $[001]$. Let $x$ point along $[\bar1\bar10]$, from the left edge into the window. The normal then leans towards $-x$, and the slope angle is positive:
$$\tan\theta_3=\frac{\sqrt2}{3}.$$
This gives $\theta_3=$ 25.2°.

Take a model rate law, assumed for $\theta\ge0$ up to and around $\theta_3$:
$$V(\theta)=V_3+A\,|\sin(\theta-\theta_3)|,\qquad V(-\theta)=V(\theta).$$
The assumed rates are $V_0=V(0)=$ 0.2 nm/s on (001) and $V_3=$ 0.12 nm/s on the facet. The condition at $\theta=0$ fixes
$$A=\frac{V_0-V_3}{\sin\theta_3},$$
which is 0.188 nm/s. On either side of the cusp $V+V''=V_3>0$, as Problem 6 requires. At the cusp $V'$ jumps from $-A$ to $+A$, so a free facet would lengthen at twice the rate $A$.

For $0<\theta<\theta_3$ the derivative is $V'=-A\cos(\theta_3-\theta)$, and the ray velocity is
$$\mathbf u=V_3\mathbf n+A\left[\sin(\theta_3-\theta)\,\mathbf n+\cos(\theta_3-\theta)\,\boldsymbol\tau\right]=V_3\,\mathbf n+A\,\boldsymbol\tau_3,$$
where $\boldsymbol\tau_3=(\cos\theta_3,\sin\theta_3)$ is the facet tangent. The ray ends lie on a circular arc of radius $V_3t$ about the point $At\,\boldsymbol\tau_3$.

## Problem 8. Profile in the window

The window has the width $w=$ 200 nm, with vertical inert mask walls at $x=0$ and $x=w$ that are taller than the film. The silicon starts flat at $h=0$. Assume that the left wall holds the slope angle $\theta_3$ at the contact line for $t>0$, and that the right half is the mirror image. Find the profile, and evaluate it at $t=$ 300 s.

**Solution.** Use the fan of Problem 6 with its corner at the foot of the left wall, and keep the part with $x\ge0$. The left end of the free facet would lie at $x=-t(V_3\sin\theta_3+A\cos\theta_3)<0$, so the wall cuts the facet. Its right end is the ray with $\theta\to\theta_3$ from below:
$$x_f=t\,(A\cos\theta_3-V_3\sin\theta_3).$$
The arc ends at the ray with $\theta\to0$ from above:
$$x_p=A\,t\cos\theta_3=\frac{(V_0-V_3)\,t}{\tan\theta_3}.$$
For $x_f>0$ and $x_p<w/2$ the left half of the film consists of three parts.

- Facet, $0\le x\le x_f$: $\;h=V_3t/\cos\theta_3+x\tan\theta_3$.
- Shoulder, $x_f\le x\le x_p$: $\;h=At\sin\theta_3+\sqrt{V_3^2t^2-(x-At\cos\theta_3)^2}$.
- Plateau, $x_p\le x\le w/2$: $\;h=V_0t$.

Each part obeys $h_t=V/\cos\theta$. Height and slope are continuous at $x_f$ and at $x_p$. The numbers below satisfy both conditions on $x_f$ and $x_p$.

| Quantity of the model film | Value in nm |
|---|---|
| plateau height $V_0t$ | 60.0 |
| height at the wall | 39.8 |
| right end of the facet, $x_f$ | 35.6 |
| height at $x_f$ | 56.6 |
| start of the plateau, $x_p$ | 50.9 |
| plateau width $w-2x_p$ | 98.2 |

## Problem 9. Loss of the plateau and missing silicon

(a) When does the (001) plateau vanish, and how thick is the film then? (b) Before that time, how much cross-sectional area is missing compared with a flat film of height $V_0t$?

**Solution.** (a) The two plateau edges meet when $x_p=w/2$:
$$t^*=\frac{w\tan\theta_3}{2(V_0-V_3)},\qquad V_0t^*=\frac{w\tan\theta_3}{2(1-V_3/V_0)}.$$
The model gives $t^*=$ 589 s and a central thickness of 118 nm. This thickness depends on the ratio $V_3/V_0$ and not on the two rates separately. It is proportional to the window width.

(b) Under the facet the missing height varies linearly, so its mean is the average of the two end values. Let $h_w=V_3t/\cos\theta_3$ be the height at the wall and $h_f=t(V_3\cos\theta_3+A\sin\theta_3)$ the height at $x_f$. For the shoulder, integrate $V_3t-\sqrt{V_3^2t^2-s^2}$ over $s$ from 0 to $V_3t\sin\theta_3$. The missing area at one wall is
$$D=x_f\left(V_0t-\frac{h_w+h_f}{2}\right)+V_3^2t^2\left(\sin\theta_3-\frac{\theta_3+\sin\theta_3\cos\theta_3}{2}\right).$$
Every length in $D$ is proportional to $t$, so $D$ grows as $t^2$ until $t^*$. At $t=$ 300 s the model has $D=$ 438 nm². The two walls together lower the mean thickness by $2D/w=$ 4.38 nm, to 55.6 nm.